# Do more collisions always mean more ohmic heating in an rf discharge?: a program that tests the result

```python
"""Ohmic heating of electrons in a uniform rf field E0*cos(omega*t).

Result under test: at fixed electron density n and field amplitude E0, with a
speed-independent momentum-transfer collision frequency nu,
    P = n e^2 E0^2 nu / (2 m (nu^2 + omega^2)),
which is largest at nu = omega.  Symbols: x = nu/omega; u0 = amplitude of the
mean electron velocity; vbar = mean thermal speed; L = length of the bulk.
Dimensionless tests use omega = 1 and e*E0/m = 1, so P/(n m) = x/(2(1+x^2)).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, simpson
from scipy.optimize import minimize_scalar


def simulate_cycle(x):
    """Integrate du/dt = cos t - x u; return power, mean u^2, phase lag."""
    settle = 2 * np.pi * np.ceil(max(30 / x, 12.0) / (2 * np.pi))
    times = settle + 2 * np.pi * np.arange(64) / 64
    run = solve_ivp(lambda t, u: np.cos(t) - x * u, (0, settle + 2 * np.pi),
                    [0.0], method="DOP853", t_eval=times,
                    rtol=1e-10, atol=1e-12)
    u = run.y[0]
    in_phase = np.mean(u * np.cos(times))
    out_phase = np.mean(u * np.sin(times))
    return in_phase, np.mean(u**2), np.arctan2(out_phase, in_phase)


def power_formula(x):
    return x / (2 * (1 + x**2))


# --- Equation of motion against the formulas for power, phase and drag -----
for x in (0.1, 0.4, 1.0, 2.5, 10.0):
    power, mean_square, lag = simulate_cycle(x)
    assert abs(power / power_formula(x) - 1) < 1e-5
    assert abs(np.tan(lag) * x - 1) < 1e-5
    # Fixed velocity amplitude (fixed current): power is proportional to nu.
    assert abs(power / mean_square / x - 1) < 1e-5
search = minimize_scalar(lambda x: -simulate_cycle(x)[0], bounds=(0.3, 3.0),
                         method="bounded", options={"xatol": 1e-5})
x_peak_simulated = search.x
assert abs(x_peak_simulated - 1) < 2e-3   # flat maximum limits the location
x_half = np.array([2 - np.sqrt(3), 2 + np.sqrt(3)])
for x in x_half:
    assert abs(simulate_cycle(x)[0] / (-search.fun) - 0.5) < 1e-5

# --- Individual electrons with random elastic isotropic scattering ---------
rng = np.random.default_rng(7)


def monte_carlo_power(x, electrons=100000, flights=40):
    """Energy gained per unit time and per flight, per unit mass."""
    t = rng.uniform(0, 2 * np.pi, electrons)
    v_par = np.zeros(electrons)
    v_perp_sq = np.zeros(electrons)
    elapsed = 0.0
    for _ in range(flights):
        tau = rng.exponential(1 / x, electrons)
        v_par += np.sin(t + tau) - np.sin(t)
        t += tau
        elapsed += tau.sum()
        speed_sq = v_par**2 + v_perp_sq
        mu = rng.uniform(-1, 1, electrons)
        v_par = np.sqrt(speed_sq) * mu
        v_perp_sq = speed_sq * (1 - mu**2)
    energy = 0.5 * speed_sq.sum()
    return energy / elapsed, energy / (electrons * flights)


monte_carlo = {}
for x in (0.3, 1.0, 3.0):
    monte_carlo[x] = monte_carlo_power(x)
    # Statistical error is about 0.3 percent.
    assert abs(monte_carlo[x][0] / power_formula(x) - 1) < 0.02
    assert abs(monte_carlo[x][1] * 2 * (1 + x**2) - 1) < 0.02
assert monte_carlo[0.3][1] > monte_carlo[1.0][1] > monte_carlo[3.0][1]

# --- Constant cross section: nu proportional to speed, Maxwellian ----------
nodes, weights = np.polynomial.legendre.leggauss(200)
s = 4.5 * (nodes + 1)                     # speed / sqrt(kT/m), from 0 to 9
ws = 4.5 * weights
mu_nodes, mu_weights = np.polynomial.legendre.leggauss(32)
mean_s = np.sqrt(8 / np.pi)
maxwell = np.sqrt(2 / np.pi) * s**2 * np.exp(-s**2 / 2)


def conductivity_speed_dependent(x_mean):
    """Re(sigma) m omega/(n e^2); x_mean = mean collision frequency/omega."""
    nu = x_mean * s / mean_s
    return np.sum(ws * maxwell * s**2 / 3 * nu / (nu**2 + 1))


# Independent road: shift the Maxwellian slightly, follow the decay of its
# mean velocity in time, and take the cosine transform of that decay.
shift = 1e-3
S, M = s[:, None], mu_nodes[None, :]
shifted = np.exp(-(S**2 - 2 * S * M * shift + shift**2) / 2)
shifted /= (2 * np.pi)**1.5
flow = 2 * np.pi * s**3 * np.sum(mu_weights * M * shifted, axis=1) / shift
time = np.linspace(0, 60, 6001)
for x in (0.5, 1.0, 2.0):
    decay = np.exp(-np.outer(time, x * s / mean_s)) @ (ws * flow)
    transformed = simpson(decay * np.cos(time), x=time)
    assert abs(transformed / conductivity_speed_dependent(x) - 1) < 1e-3
speed_search = minimize_scalar(lambda x: -conductivity_speed_dependent(x),
                               bounds=(0.2, 3), method="bounded")
x_peak_speed = speed_search.x
height_speed = -speed_search.fun / 0.5    # constant nu gives 1/2 at its peak

# --- Worked example: O2 discharge, illustrative field and powers -----------
e, m, kB = const.e, const.m_e, const.k
frequency = 13.56e6
omega = 2 * np.pi * frequency
gas_temperature = 300.0
density = 1e16                            # m^-3
Te_eV = 3.0
rate_coefficient = 6e-14                  # m^3/s
field = 20.0                              # V/m
length = 0.04                             # m
mtorr = const.torr * 1e-3


def collision_frequency(pressure_mtorr):
    return rate_coefficient * pressure_mtorr * mtorr / (kB * gas_temperature)


def power_density(nu):
    return density * e**2 * field**2 * nu / (2 * m * (nu**2 + omega**2))


gas_density_peak = omega / rate_coefficient
p_peak = gas_density_peak * kB * gas_temperature / mtorr
P_peak = power_density(omega)
scale = density * e**2 * field**2 / (m * omega)
assert abs(scale * (-search.fun) / P_peak - 1) < 1e-5
u0 = e * field / (m * np.sqrt(2) * omega)
J0 = density * e * u0
gain_per_flight = 0.5 * m * u0**2 / e     # eV

pressures = [5.0, 10.0, 20.0, p_peak, 100.0, 200.0, 500.0]
rows = []
for p in pressures:
    nu = collision_frequency(p)
    fixed_field = power_density(nu)
    fixed_current = m * nu * J0**2 / (2 * density * e**2)
    power, mean_square, _ = simulate_cycle(nu / omega)
    assert abs(scale * power / fixed_field - 1) < 1e-5
    # Rescale the simulated motion to the velocity amplitude u0.
    rescaled = density * m * omega * power / mean_square * u0**2 / 2
    assert abs(rescaled / fixed_current - 1) < 1e-5
    rows.append((p, nu / omega, fixed_field, fixed_current))

# --- Sizes of neglected effects --------------------------------------------
v_th = np.sqrt(Te_eV * e / m)
vbar = np.sqrt(8 / np.pi) * v_th
free_path = vbar / omega
# Hard-wall sheath: reflect incoming electrons in the frame of a moving wall.
# These electrons have no mean velocity, so the result can't simply be added
# to the ohmic heating of an oscillating bulk to give the total heating.
v_in = np.linspace(-u0, 9 * v_th, 8001)[:, None]
wall = u0 * np.cos(2 * np.pi * np.arange(128) / 128)[None, :]
f_in = density * np.exp(-v_in**2 / (2 * v_th**2))
f_in /= np.sqrt(2 * np.pi) * v_th
v_out = (v_in + wall) + wall              # speed away from the wall
hits = np.clip(v_in + wall, 0, None) * f_in
gain = 0.5 * m * (v_out**2 - v_in**2)
sheath_power = simpson(np.mean(hits * gain, axis=1), x=v_in[:, 0])
sheath_formula = 0.5 * m * density * vbar * u0**2
assert abs(sheath_power / sheath_formula - 1) < 0.01
sheath_ratio = 2 * sheath_power / (P_peak * length)
a = 2 * vbar / length
assert abs(sheath_ratio / (a / omega) - 1) < 0.01
total_search = minimize_scalar(
    lambda x: -(x + a / omega) / (x**2 + 1), bounds=(0.01, 3),
    method="bounded", options={"xatol": 1e-8})
x_total = total_search.x
assert abs(x_total - (np.sqrt((a / omega)**2 + 1) - a / omega)) < 1e-5

sigma_abs = density * e**2 / (m * np.sqrt(2) * omega)
displacement_ratio = omega * const.epsilon_0 / sigma_abs
ion_to_electron = 21.0                    # assumed total ion density / n
ion_bound = ion_to_electron * m / (16 * const.atomic_mass)

# --- Output ----------------------------------------------------------------
print("INPUTS (O2 discharge, field amplitude only illustrative)")
print(f"frequency = {frequency/1e6:.2f} MHz")
print(f"gas temperature = {gas_temperature:.0f} K")
print(f"electron density = {density*1e-6:.1e} cm^-3")
print(f"electron temperature = {Te_eV:.1f} eV")
print(f"collision rate coefficient = {rate_coefficient*1e6:.1e} cm^3/s")
print(f"field amplitude = {field/100:.2f} V/cm")
print(f"bulk length = {length*100:.1f} cm")
print("GENERAL RESULTS")
print(f"simulated peak at nu/omega = {x_peak_simulated:.3f}")
print(f"half-peak at nu/omega = {x_half[0]:.3f} and {x_half[1]:.3f}")
print(f"phase lag at peak = {np.degrees(simulate_cycle(1.0)[2]):.2f} deg")
print("Monte Carlo: nu/omega, power / formula power,")
print("  gain per flight / its collisionless-limit value")
for x, (rate, per_flight) in monte_carlo.items():
    print(f"  {x:.1f}  {rate/power_formula(x):.3f}  {2*per_flight:.3f}")
print("EXAMPLE AT THE PEAK")
print(f"omega = nu = {omega:.3e} s^-1")
print(f"gas density = {gas_density_peak*1e-6:.2e} cm^-3")
print(f"pressure = {p_peak:.1f} mTorr = {p_peak*mtorr:.2f} Pa")
print(f"half-peak pressures = {x_half[0]*p_peak:.1f}, "
      f"{x_half[1]*p_peak:.0f} mTorr")
print(f"power density = {P_peak*1e-3:.3f} mW/cm^3")
print(f"velocity amplitude u0 = {u0*100:.2e} cm/s")
print(f"excursion amplitude = {u0/omega*1e3:.3f} mm")
print(f"current density amplitude = {J0*0.1:.2f} mA/cm^2")
print(f"mean energy gain per flight = {gain_per_flight*1e3:.2f} meV")
print("TABLE: p (mTorr), nu/omega, P fixed field, P fixed current (mW/cm^3)")
for p, x, pf, pc in rows:
    print(f"  {p:6.1f}  {x:7.3f}  {pf*1e-3:.4f}  {pc*1e-3:.4f}")
print("NEGLECTED EFFECTS")
print(f"constant cross section: peak at mean nu/omega = {x_peak_speed:.3f}")
print(f"  pressure there = {x_peak_speed*p_peak:.1f} mTorr")
print(f"  peak height / constant-nu height = {height_speed:.3f}")
print(f"mean thermal speed = {vbar*100:.2e} cm/s")
print(f"u0 / mean thermal speed = {u0/vbar:.4f}")
print(f"mean free path at peak = {free_path*100:.2f} cm")
print(f"two hard walls, bulk at rest: heating / ohmic = {sheath_ratio:.2f}")
print(f"  formal sum (not total heating) peaks at nu/omega = {x_total:.3f}, "
      f"pressure {x_total*p_peak:.1f} mTorr")
print(f"displacement / conduction current = {displacement_ratio:.1e}")
print(f"assumed total ion / electron density = {ion_to_electron:.0f}")
print(f"ion heating / electron heating, at most = {ion_bound:.1e}")
print("all assertions hold")
```

It prints:

```
INPUTS (O2 discharge, field amplitude only illustrative)
frequency = 13.56 MHz
gas temperature = 300 K
electron density = 1.0e+10 cm^-3
electron temperature = 3.0 eV
collision rate coefficient = 6.0e-08 cm^3/s
field amplitude = 0.20 V/cm
bulk length = 4.0 cm
GENERAL RESULTS
simulated peak at nu/omega = 1.000
half-peak at nu/omega = 0.268 and 3.732
phase lag at peak = 45.00 deg
Monte Carlo: nu/omega, power / formula power,
  gain per flight / its collisionless-limit value
  0.3  0.999  0.917
  1.0  1.000  0.500
  3.0  0.999  0.100
EXAMPLE AT THE PEAK
omega = nu = 8.520e+07 s^-1
gas density = 1.42e+15 cm^-3
pressure = 44.1 mTorr = 5.88 Pa
half-peak pressures = 11.8, 165 mTorr
power density = 0.331 mW/cm^3
velocity amplitude u0 = 2.92e+06 cm/s
excursion amplitude = 0.343 mm
current density amplitude = 4.68 mA/cm^2
mean energy gain per flight = 2.42 meV
TABLE: p (mTorr), nu/omega, P fixed field, P fixed current (mW/cm^3)
     5.0    0.113  0.0740  0.0375
    10.0    0.227  0.1426  0.0750
    20.0    0.453  0.2488  0.1499
    44.1    1.000  0.3307  0.3307
   100.0    2.267  0.2443  0.7497
   200.0    4.534  0.1391  1.4995
   500.0   11.334  0.0579  3.7486
NEGLECTED EFFECTS
constant cross section: peak at mean nu/omega = 0.781
  pressure there = 34.5 mTorr
  peak height / constant-nu height = 0.948
mean thermal speed = 1.16e+08 cm/s
u0 / mean thermal speed = 0.0252
mean free path at peak = 1.36 cm
two hard walls, bulk at rest: heating / ohmic = 0.68
  formal sum (not total heating) peaks at nu/omega = 0.529, pressure 23.3 mTorr
displacement / conduction current = 3.2e-04
assumed total ion / electron density = 21
ion heating / electron heating, at most = 7.2e-04
all assertions hold
```
